# 1/f noise from oxide traps with exponentially distributed tunnelling times

## The result

Oxide traps exchange electrons with a semiconductor at temperature \(T\). They fill the depths \(0\le z\le z_m\) from the interface with a constant density \(N_t\) per volume and per energy, under a gate of area \(A\). Each trap relaxes in a time that grows exponentially with its depth,

\[
\tau(z)=\tau_0e^{z/\lambda},\qquad \tau_m=\tau(z_m).
\]

If the traps act independently, the number \(N\) of trapped electrons has the one-sided noise spectrum

\[
S_N(f)=\frac{4M}{\omega}\left[\arctan(\omega\tau_m)-\arctan(\omega\tau_0)\right],\qquad M=AN_tkT\lambda, \tag{1}
\]

with \(\omega=2\pi f\). Well inside the band \(1/\tau_m\ll\omega\ll1/\tau_0\) this becomes

\[
S_N(f)\simeq\frac{M}{f}. \tag{2}
\]

The number \(M\) counts the traps in an energy interval \(kT\) and a depth interval \(\lambda\). Equation (1) is an average over the random positions and energies of the traps; the scatter between devices is found below.

## Why the time is exponential in depth

This section uses Hartree atomic units. An electron of mass \(m\) and energy \(E\) sees zero potential in the semiconductor, \(x<0\), and a barrier \(V>E\) in the oxide, \(x>0\). The trap is a well \(-g\,\delta(x-z)\). Let \(k=\sqrt{2mE}\) and \(\kappa=\sqrt{2m(V-E)}\).

A trapped electron that leaks out has an outgoing wave \(te^{-ikx}\) in the semiconductor. Between interface and trap, \(\psi=a(e^{\kappa x}+Re^{-\kappa x})\). Continuity of \(\psi\) and \(\psi'\) at \(x=0\) requires

\[
\kappa(1-R)=-ik(1+R)\quad\Rightarrow\quad R=\frac{\kappa+ik}{\kappa-ik}=\frac{(\kappa+ik)^2}{\kappa^2+k^2}.
\]

Beyond the trap the wave decays, so \(\psi'(z^+)=-\kappa\psi(z)\). With \(\rho=Re^{-2\kappa z}\), the slope on the near side is \(\psi'(z^-)=\kappa\psi(z)(1-\rho)/(1+\rho)\). The delta well imposes \(\psi'(z^+)-\psi'(z^-)=-2mg\,\psi(z)\), hence

\[
\kappa\left[1+\frac{1-\rho}{1+\rho}\right]=\frac{2\kappa}{1+\rho}=2mg
\quad\Rightarrow\quad \kappa=mg(1+\rho).
\]

An isolated trap has \(\kappa=mg\). For a deep trap \(|\rho|\ll1\), and to first order \(\delta\kappa=\kappa\rho\). Since \(E=V-\kappa^2/2m\), the energy moves by \(\delta E=-\kappa\,\delta\kappa/m=-\kappa^2Re^{-2\kappa z}/m\). The probability decays at the rate \(\Gamma=-2\,\mathrm{Im}\,\delta E\). With \(\mathrm{Im}\,R=2\kappa k/(\kappa^2+k^2)\),

\[
\Gamma=\frac{4\kappa^3k}{m(\kappa^2+k^2)}\,e^{-2\kappa z}. \tag{3}
\]

The exponent gives \(\lambda=1/(2\kappa)\). The prefactor belongs to this simple one-dimensional trap, which ignores motion parallel to the interface. In a real oxide the atoms around the trap rearrange when its charge changes. This can alter the exchange rate by orders of magnitude, so \(\tau_0\) is kept as a parameter.

## One trap

From here on, ordinary units are used. Let the trap have a single nondegenerate level at energy \(E\), now on the same scale as the Fermi level \(E_F\), and let \(n=0\) or \(1\) be its occupation. States of the semiconductor at this energy are filled with probability

\[
F(E)=\frac{1}{e^{(E-E_F)/kT}+1}.
\]

An electron can enter from a filled state and leave into an empty one. The capture rate is therefore \(F/\tau\) and the emission rate \((1-F)/\tau\). A description by rates requires \(\hbar/\tau\ll kT\). The probability \(P(t)\) that the trap is filled obeys

\[
\frac{dP}{dt}=\frac{F}{\tau}(1-P)-\frac{1-F}{\tau}P=-\frac{P-F}{\tau}.
\]

The two rates add to \(1/\tau\), whatever the value of \(F\). If the trap is filled at time zero, then \(P(t)=F+(1-F)e^{-t/\tau}\). The product \(n(0)n(t)\) differs from zero when the trap is filled at both times, so

\[
\langle n(0)n(t)\rangle-F^2=F\left[F+(1-F)e^{-t/\tau}\right]-F^2=F(1-F)e^{-t/\tau}.
\]

The one-sided spectrum, defined so that its integral over \(0<f<\infty\) is the variance, is four times the cosine transform over positive times:

\[
s(f)=4F(1-F)\int_0^\infty e^{-t/\tau}\cos\omega t\,dt=\frac{4F(1-F)\,\tau}{1+\omega^2\tau^2}. \tag{4}
\]

This is a Lorentzian, flat for \(\omega\tau\ll1\) and falling as \(1/f^2\) for \(\omega\tau\gg1\).

## The sum over traps

For independent traps the covariance of \(n_i\) and \(n_j\) vanishes when \(i\ne j\). The spectrum of \(N=\sum_in_i\) is then the sum of the single spectra, and its average is

\[
S_N=AN_t\int dE\int_0^{z_m}dz\,\frac{4F(1-F)\tau}{1+\omega^2\tau^2}.
\]

The energy integral follows from \(dF/dE=-F(1-F)/kT\):

\[
\int F(1-F)\,dE=-kT\int\frac{dF}{dE}\,dE=kT.
\]

Traps far below \(E_F\) stay full and those far above stay empty; neither kind contributes appreciably. It is enough that \(N_t\) and \(\lambda\) are constant over several \(kT\) around \(E_F\), provided that all traps in this range can exchange electrons with the semiconductor. Elastic tunnelling alone requires semiconductor states at the trap energy.

For the depth integral, \(\tau=\tau_0e^{z/\lambda}\) gives \(dz=\lambda\,d\tau/\tau\). The factor \(1/\tau\) cancels the \(\tau\) in the numerator:

\[
\int_0^{z_m}\frac{\tau\,dz}{1+\omega^2\tau^2}=\lambda\int_{\tau_0}^{\tau_m}\frac{d\tau}{1+\omega^2\tau^2}
=\frac{\lambda}{\omega}\left[\arctan(\omega\tau_m)-\arctan(\omega\tau_0)\right].
\]

Multiplication by \(4AN_tkT\) gives equation (1).

## Inside and outside the band

With \(\arctan x=\pi/2-\arctan(1/x)\) for \(x>0\), and \(4/\omega\cdot\pi/2=1/f\), equation (1) reads

\[
S_N=\frac{M}{f}\left[1-\frac{2}{\pi}\arctan\frac{1}{\omega\tau_m}-\frac{2}{\pi}\arctan(\omega\tau_0)\right].
\]

The two subtracted terms are the errors of the \(1/f\) law relative to \(M/f\). When the other edge is far away, the error is 10% at \(\omega\tau_m=\cot(\pi/20)\approx6.3\) and at \(\omega\tau_0=\tan(\pi/20)\approx0.16\). At the edges themselves, \(\omega\tau_m=1\) or \(\omega\tau_0=1\), the spectrum is half of \(M/f\).

Outside the band the arctangents can be expanded:

\[
S_N\to4M(\tau_m-\tau_0)\quad(\omega\tau_m\ll1),\qquad
S_N\to\frac{4M}{\omega^2}\left(\frac1{\tau_0}-\frac1{\tau_m}\right)\quad(\omega\tau_0\gg1).
\]

The plateau and the steeper tail keep the total noise finite. Each Lorentzian integrates to \(F(1-F)\), so

\[
\int_0^\infty S_N\,df=AN_tkTz_m=M\ln\frac{\tau_m}{\tau_0}.
\]

## What the 1/f law depends on

Suppose all times are multiplied by a factor that does not depend on depth. The limits of the \(\tau\) integral move, but its in-band value \(\pi/(2\omega)\) does not. The factor may even differ from one trap energy to another, as long as both edges stay far from the frequency considered.

Spin gives an example. A level that can be filled by either spin, but by one electron at a time, has capture rate \(2F/\tau\) and emission rate \((1-F)/\tau\). The relaxation time is now \(\tau/(1+F)\), which depends on energy. The occupation \(p\) satisfies \(p/(1-p)=2F/(1-F)=2e^{-(E-E_F)/kT}\). This is a Fermi function shifted by \(kT\ln2\), so \(\int p(1-p)\,dE\) is again \(kT\), and the in-band level remains \(M/f\).

The exponential growth of \(\tau\) with depth does matter, because it spreads the times evenly in \(\ln\tau\). If \(\tau\) rose linearly with depth from nearly zero to \(\tau_m\), then \(dz\propto d\tau\), and

\[
\int_0^{\tau_m}\frac{\tau\,d\tau}{1+\omega^2\tau^2}=\frac{\ln(1+\omega^2\tau_m^2)}{2\omega^2}.
\]

For \(\omega\tau_m\gg1\) the logarithmic slope is \(-2+1/\ln(\omega\tau_m)\), far from \(-1\).

Tunnelling is not the sole way to obtain such times. Thermally activated times \(\tau\propto e^{E_b/kT}\) with uniformly distributed barriers \(E_b\) give \(dE_b=kT\,d\tau/\tau\) and the same integral. A \(1/f\) spectrum alone does not identify the mechanism.

## Scatter between devices

Let the traps be placed at random, with Poisson statistics. The variance of a sum over such points is the integral of the squared contribution. Two integrals are needed, the second for a frequency well inside the band:

\[
\int F^2(1-F)^2dE=kT\int_0^1F(1-F)\,dF=\frac{kT}{6},\qquad
\lambda\int_0^\infty\frac{\tau\,d\tau}{(1+\omega^2\tau^2)^2}=\frac{\lambda}{2\omega^2}.
\]

The variance of the spectrum is thus \(16AN_t(kT/6)(\lambda/2\omega^2)=4M/(3\omega^2)\). The mean is \(M/f=2\pi M/\omega\). The relative standard deviation is

\[
\frac{\Delta S_N}{S_N}=\sqrt{\frac{4M/3}{4\pi^2M^2}}=\frac{1}{\pi\sqrt{3M}}. \tag{5}
\]

The scatter exceeds the mean for \(M<1/(3\pi^2)\approx0.03\). Over a few decades of frequency, a device with so few traps typically shows only a few separate Lorentzians, or none, instead of a smooth \(1/f\) spectrum.

## A silicon transistor

Take an n-channel transistor with a gate of 10 µm by 1 µm on 10 nm of SiO\(_2\), at 300 K, where \(kT=0.02585\) eV. Rough typical values are a barrier of 3.1 eV, an oxide mass of 0.42 electron masses and \(N_t=10^{17}\) cm\(^{-3}\)eV\(^{-1}\). The value \(\tau_0=10^{-10}\) s is assumed, and the trap layer is chosen to be 2.5 nm deep.

The barrier and mass give \(\lambda=\hbar/(2\sqrt{2m\Phi})=0.0855\) nm, where \(\Phi\) is the barrier height. Then \(\tau_m=10^{-10}\,\mathrm{s}\times e^{2.5/0.0855}\approx5\times10^2\) s. The edges \(1/(2\pi\tau)\) lie at \(3.2\times10^{-4}\) Hz and \(1.6\times10^9\) Hz. The \(1/f\) law holds within 10% from \(2.0\times10^{-3}\) to \(2.5\times10^8\) Hz. A depth of 2.5 nm spans more than twelve decades of frequency.

With \(A=10^{-7}\) cm\(^2\),

\[
M=10^{-7}\times10^{17}\times0.02585\times8.55\times10^{-9}=2.21 .
\]

At 10 Hz, \(S_N=0.221\) Hz\(^{-1}\). Equation (5) gives a scatter of 12% between nominally equal devices. The variance \(AN_tkTz_m\) is 65, or about 8 electrons rms over all frequencies.

An electron trapped at the interface raises the gate voltage needed for the same channel charge by \(e/C\). With a relative permittivity of 3.9, the oxide capacitance is \(3.9\,\varepsilon_0/(10\ \mathrm{nm})=0.345\) µF/cm\(^2\), so \(C=3.45\times10^{-14}\) F and \(e/C=4.64\) µV. Assume that the current responds as if the lost charge were spread evenly over the channel. The noise referred to the gate at 10 Hz is then

\[
S_V=\left(\frac eC\right)^2S_N=(4.64\times10^{-6}\,\mathrm V)^2\times0.221\,\mathrm{Hz}^{-1}=4.8\times10^{-12}\ \mathrm{V^2/Hz},
\]

or 2.2 µV/√Hz.

## Depth and image charge

A trap inside the oxide shares its image charge between gate and channel. In an oxide of thickness \(t\), its voltage step is \((e/C)(1-z/t)\). To average the square, put \(u=\ln(\omega\tau)\), so that

\[
z=z_f+\lambda u,\qquad z_f=\lambda\ln\frac{1}{\omega\tau_0},\qquad
\frac{\tau\,dz}{1+\omega^2\tau^2}=\frac{\lambda}{2\omega}\,\mathrm{sech}\,u\,du .
\]

In band, \(u\) runs effectively over the whole line. The weight \(\mathrm{sech}\,u\) is even and has the mean square \(\pi^2/4\). The noise is therefore multiplied by

\[
\left(1-\frac{z_f}{t}\right)^2+\left(\frac{\pi\lambda}{2t}\right)^2 .
\]

At 10 Hz the probed depth is \(z_f=1.6\) nm, with an rms spread \(\pi\lambda/2=0.13\) nm. The factor is 0.70, which lowers \(S_V\) to \(3.3\times10^{-12}\) V\(^2\)/Hz. Higher frequencies probe shallower traps, which act more strongly. The slope changes from \(-1\) to approximately \(-1+2\lambda/(t-z_f)=-0.98\).

## Comparison with real devices

The example describes a conventional silicon transistor with a fairly thick oxide. Trap densities differ widely between processes, and the noise scales in proportion to \(N_t\). The following estimates keep the other inputs fixed.

**Mobility.** A trapped electron can also scatter channel electrons. Let a trapped charge \(\delta Q\) per area change the inverse mobility \(1/\mu\) by \(\alpha\,\delta Q\). At small drain bias the current is proportional to \(\mu C_{ox}V_{ov}\), where \(C_{ox}=C/A\) and \(V_{ov}\) is the gate voltage above threshold. The loss of carriers and the loss of mobility then add to a gate-voltage change \((\delta Q/C_{ox})(1+\alpha\mu C_{ox}V_{ov})\). For \(\alpha=10^4\) V s/C, \(\mu=300\) cm\(^2\)/Vs and \(V_{ov}=0.5\) V, all rough, the noise rises by \((1+0.52)^2=2.3\). This sign applies to traps that scatter more when filled.

**Traps below the band edge.** At 0.5 V above threshold the channel holds about \(10^{12}\) electrons per cm\(^2\), and \(E_F\) lies roughly \(2kT\) below the lowest subband edge \(E_1\). Traps above \(E_1\) contribute only \(kT\,F(E_1)\approx0.1\,kT\) to the energy integral. Elastic tunnelling alone would thus give only about a tenth of the noise found above. The example assumes that the lattice supplies or takes up the missing energy for the other traps, with the same \(\lambda\).

**Lattice relaxation.** A common thermal barrier of 0.3 eV multiplies all times by \(e^{0.3/0.02585}\approx1.1\times10^5\). The upper edge falls to 15 kHz, and the depth probed at 10 Hz shrinks to 0.62 nm. The value of \(S_N\) at 10 Hz changes by less than 0.1%. Conversely, equation (3) with an electron 0.1 eV above the band edge and the same mass on both sides gives \(\tau_0=1.5\times10^{-16}\) s. The probed depth would then grow by \(\lambda\ln(10^{-10}/1.5\times10^{-16})\approx1.1\) nm to about 2.8 nm, beyond the assumed layer. If the layer still ended at 2.5 nm, the lower band edge would rise to 210 Hz, and \(S_N\) at 10 Hz would be only 3% of \(M/f\). These figures belong to the one-dimensional well. A point trap in three dimensions couples only to parallel wave vectors below \(k\), which lowers the rate by about \(k^2/(3\kappa^2)\approx0.01\). Then \(\tau_0\approx1.4\times10^{-14}\) s, the probed depth is about 2.4 nm, the lower edge lies near 2 Hz, and \(S_N\) at 10 Hz is about 88% of \(M/f\). In both cases \(\hbar/\tau_0\) exceeds \(kT\), so \(\tau_0\) is only the deep-trap rate extrapolated to \(z=0\). A depth inferred from frequency is thus much less certain than the in-band noise level.

**Oxide field.** A field of 1 MV/cm that pulls electrons towards the gate lowers the barrier with depth and lengthens the local \(\lambda\). Numerical integration over depth gives about 3% more noise at 10 Hz.

**Interaction.** The layer holds about 65 traps per energy interval \(kT\), with a typical nearest-neighbour distance of \(\tfrac12\sqrt{A/65}\approx200\) nm. The unscreened Coulomb shift at that distance is 1.9 meV, small beside \(kT=26\) meV. This alone does not justify independence, because the bare interaction is long-ranged. The traps act as a capacitance \(65\,e^2/kT\approx4\times10^{-16}\) F, while an isolated strip of this size in oxide has a self-capacitance of only about \(6\times10^{-16}\) F. Without screening, the variance of \(N\) would drop by about 40% and \(S_N\) at 10 Hz by about half. In the transistor the image charges in gate and channel cut off the interaction beyond a few nanometres. The trap capacitance is then to be compared with \(C=3.45\times10^{-14}\) F and the larger capacitance to the channel, and the correction is of order 1% or less. Independence is reasonable here because of this screening, except for rare close pairs.

**Thermal noise.** Let the channel have width \(W=10\) µm and length \(L=1\) µm. At a small drain bias \(V_D\) the current is \(\mu C_{ox}(W/L)V_{ov}V_D\), so its derivative with respect to the gate voltage, the transconductance, is \(g_m=\mu C_{ox}(W/L)V_D=52\) µS for \(V_D=50\) mV. The channel conductance is \(g_d=g_mV_{ov}/(50\ \mathrm{mV})=520\) µS, and its thermal noise referred to the gate is approximately \(4kTg_d/g_m^2=3.2\times10^{-15}\) V\(^2\)/Hz. The uncorrected trap noise falls to this value near 15 kHz. The image-charge and mobility corrections above would shift this crossing.

Numbers in the example were calculated in double precision.
